\section*{The ratio $k/n$ from the damping of growth fringes}

A film of complex refractive index $N_1=n+ik$ grows on a thick substrate of index $N_2$. Light of vacuum wavelength $\lambda$ arrives at normal incidence from a gas of index $N_0=1$, and the reflectance $R$ is recorded while the film thickness $d$ increases. The damping of the resulting fringes gives $k/n$, and the growth rate drops out. The derivation rests on these premises.

\begin{itemize}
\item Fields vary as $e^{-i\omega t}$, so a wave travelling in the $+z$ direction is $e^{2\pi i N_1 z/\lambda}$ in the film, and absorption means $k>0$. Also $n>0$.
\item The layers are homogeneous, the interfaces are flat and sharp, and the light is coherent across the film.
\item $N_1$, $N_2$ and $\lambda$ stay constant during the record. Temperature and composition are therefore held fixed.
\item The thickness increases at all times, at a rate $G(t)=\mathrm{d}d/\mathrm{d}t>0$ that may vary and need not be known.
\item The buried interface reflects weakly but not zero. Its contribution to $R$ is kept to first order.
\end{itemize}

\subsection*{Step 1: amplitude reflected by the film}

For light going from medium $i$ to medium $j$, the Fresnel coefficients at normal incidence are
\begin{equation}
r_{ij}=\frac{N_i-N_j}{N_i+N_j},\qquad t_{ij}=\frac{2N_i}{N_i+N_j}.
\end{equation}
They give $r_{10}=-r_{01}$ and
\begin{equation}
t_{01}t_{10}=\frac{4N_0N_1}{(N_0+N_1)^2}=1-r_{01}^2 .
\end{equation}
One round trip through the film multiplies the field by
\begin{equation}
p=\exp\!\left[\frac{4\pi i}{\lambda}(n+ik)d\right]
=e^{-4\pi kd/\lambda}\,e^{4\pi i nd/\lambda}.
\end{equation}
Write $z=r_{12}\,p$ for the round trip including the reflection at the buried interface. The reflected field is the direct reflection plus the waves that have made one, two, three or more round trips:
\begin{equation}
r=r_{01}+t_{01}t_{10}\,z\sum_{j=0}^{\infty}(r_{10}z)^j .
\end{equation}
The series converges because $|r_{01}|<1$ for $n>0$, while $|z|\le|r_{12}|$ is small. Summing it and inserting the two relations above gives
\begin{equation}
r=r_{01}+\frac{(1-r_{01}^2)z}{1+r_{01}z}=\frac{r_{01}+z}{1+r_{01}z}.
\end{equation}

\subsection*{Step 2: first order in the buried reflection}

Expanding in $z$,
\begin{equation}
r=r_{01}+(1-r_{01}^2)z-r_{01}(1-r_{01}^2)z^2+\dots
\end{equation}
The reflectance is $R=|r|^2$. To first order in $z$ it is
\begin{equation}
R=|r_{01}|^2+2\,\mathrm{Re}\!\left[r_{01}^{*}(1-r_{01}^2)\,r_{12}\,p\right].
\end{equation}
The factor in front of $p$ does not depend on thickness. Write it as
\begin{equation}
r_{01}^{*}(1-r_{01}^2)r_{12}=C e^{i\varphi},\qquad C>0,
\end{equation}
and define
\begin{equation}
a=\frac{4\pi k}{\lambda},\qquad b=\frac{4\pi n}{\lambda},\qquad R_\infty=|r_{01}|^2 .
\end{equation}
The reflectance is then a damped cosine in thickness:
\begin{equation}
R(d)=R_\infty+2C\,e^{-ad}\cos(bd+\varphi),\qquad \frac{a}{b}=\frac{k}{n}.
\end{equation}

One fringe is one period of the cosine, which corresponds to a thickness $2\pi/b=\lambda/(2n)$. Over that thickness the envelope falls by the factor
\begin{equation}
e^{-2\pi a/b}=e^{-2\pi k/n}.
\end{equation}
The wavelength has cancelled, because damping and phase are both proportional to $d/\lambda$.

The size of the dropped terms follows from the same expansion. The second-order part of $R$ is
\begin{equation}
|1-r_{01}^2|^2|z|^2-2|r_{01}|^2\,\mathrm{Re}\!\left[(1-r_{01}^2)z^2\right].
\end{equation}
Divide its magnitude by the first-order envelope $2|r_{01}||1-r_{01}^2||z|$. By the triangle inequality the ratio is at most
\begin{equation}
\eta=|z|\,\frac{|1-r_{01}^2|+2|r_{01}|^2}{2|r_{01}|}.
\end{equation}
The first-order form therefore requires $\eta\ll1$. Since $|z|=|r_{12}|e^{-ad}$, the bound $\eta$ is largest at $d=0$ and shrinks as the film grows.

\subsection*{Step 3: what the extrema of a damped cosine do}

A record supplies maxima and minima, not the envelope itself. The deviation from the final level is
\begin{equation}
D(d)=R(d)-R_\infty=2C\,e^{-ad}\cos(bd+\varphi).
\end{equation}
Its derivative vanishes where
\begin{equation}
a\cos(bd+\varphi)+b\sin(bd+\varphi)=0,
\end{equation}
that is, where $\tan(bd+\varphi)=-k/n$. The solutions are
\begin{equation}
bd_m+\varphi=m\pi-\delta,\qquad \delta=\arctan\frac{k}{n},
\end{equation}
with integer $m$ such that $d_m>0$. These points are true extrema: the function obeys $D''=-2aD'-(a^2+b^2)D$, so where $D'=0$ the second derivative has the sign opposite to $D$, and $D$ is not zero there because $\cos\delta>0$.

The extrema lie before the points where the cosine equals $\pm1$, but the shift $\delta$ is the same for all of them. Their values are
\begin{equation}
D_m=(-1)^m\,2C\cos\delta\;e^{-ad_m}.
\end{equation}
Neighbouring extrema are separated by $\pi/b$, hence
\begin{equation}
D_{m+1}=-q\,D_m,\qquad q=e^{-\pi k/n}.
\end{equation}
Two such steps make one fringe and give $q^2=e^{-2\pi k/n}$, the same factor as for the envelope.

\subsection*{Step 4: removing the unknown level}

The level $R_\infty$ need not be known. Let $R_m$ be the reflectance at extremum $m$, and form the swing between neighbours:
\begin{equation}
S_m=|R_m-R_{m+1}|=|D_m|(1+q).
\end{equation}
The factor $1+q$ is common to all swings, so $S_{m+M}=q^M S_m$ for a separation of $M$ half fringes. Solving for the optical ratio,
\begin{equation}
\boxed{\;\frac{k}{n}=\frac{1}{\pi M}\ln\frac{S_m}{S_{m+M}}\;}
\end{equation}
Three successive extrema suffice, with $M=1$. For swings one full fringe apart, $M=2$ and the prefactor is $1/(2\pi)$.

An absolute reflectance scale is not needed either. If the detector reads $V=gR+V_0$ with constant $g>0$ and constant $V_0$, the offset cancels in each swing and $g$ cancels in the ratio of swings.

Small errors in the swings change the result by
\begin{equation}
\Delta\!\left(\frac{k}{n}\right)=\frac{1}{\pi M}\left(\frac{\Delta S_m}{S_m}-\frac{\Delta S_{m+M}}{S_{m+M}}\right)
\end{equation}
to first order. For given relative errors of the two swings, a larger separation $M$ reduces the error in $k/n$.

\subsection*{Step 5: why the growth rate drops out}

The instrument records $R$ against time. By the chain rule,
\begin{equation}
\frac{\mathrm{d}R}{\mathrm{d}t}=\frac{\mathrm{d}R}{\mathrm{d}d}\,G(t).
\end{equation}
Because $G(t)>0$, the time record has an extremum exactly when the thickness passes some $d_m$. A different growth rate moves the extrema along the time axis but leaves their heights $R_m$ and their order unchanged. The boxed formula uses heights and order alone, so it holds for a varying rate as well.

For a constant rate $G$ the same conclusion appears in the time constants. The signal is
\begin{equation}
R(t)=R_\infty+2C\,e^{-\gamma t}\cos(\Omega t+\varphi),\qquad
\gamma=\frac{4\pi kG}{\lambda},\quad \Omega=\frac{4\pi nG}{\lambda},
\end{equation}
with $t=0$ at $d=0$. Both $\gamma$ and $\Omega$ contain $G$, and their ratio is $\gamma/\Omega=k/n$.

The fringe period $2\pi/\Omega=\lambda/(2nG)$ supplies the product $nG$. Damping and period together thus fix $k/n$ and $nG$. If $n$ is known from elsewhere, $k$ and $G$ follow separately.

\subsection*{Numerical illustration: a model of GaInP on GaAs}

Take $\lambda=633$ nm and a growth temperature of 920 K. The optical constants at this temperature are assumed: $n=3.6$ and $k=0.2$ for the GaInP film, and $N_2=4.0+0.4\,i$ for the GaAs substrate. The results below belong to this model.

The interface coefficients have magnitudes $|r_{01}|=0.566$ and $|r_{12}|=0.0587$. At $d=0$ the bound on the dropped terms is $\eta=0.0685$. One fringe corresponds to 87.9 nm of film, and the predicted damping factor per fringe is $e^{-2\pi k/n}=0.705$.

To test the formula, the readings are computed from $R=|(r_{01}+z)/(1+r_{01}z)|^2$, which contains all multiple reflections. With the thickness counted in fringes, $u=2nd/\lambda$, the first three extrema are:

\begin{center}
\begin{tabular}{lcc}
Extremum & $u$ & $R$ \\
\hline
1 (minimum) & 0.440 & 0.28215 \\
2 (maximum) & 0.940 & 0.35329 \\
3 (minimum) & 1.44 & 0.29350
\end{tabular}
\end{center}

The swings are $S_1=0.07113$ and $S_2=0.05979$. The boxed formula with $M=1$ gives
\begin{equation}
\frac{k}{n}=\frac{1}{\pi}\ln\frac{S_1}{S_2}=0.05531.
\end{equation}
The value put into the model is $k/n=0.05556$. The estimate differs from it by 0.44 percent, which is the effect of the terms beyond first order.

Now let the growth rate rise during the run. Assume the schedule $u=x+x^2/5$, where $x$ is time in units of an arbitrary constant $t_0$. The three extrema then occur at $x=0.407$, 0.809 and 1.17. Their heights give $k/n=0.05531$, the same result as before, although neither $t_0$ nor the schedule entered the evaluation. With the assumed $n$, the extinction coefficient recovered from the fringes is $k=0.199$.